# Scaled size distribution of irreversible point islands: simulation, binning and errors: verification in Python

```python
# Irreversible point islands on a periodic square lattice (kinetic Monte Carlo).
# Result under test: with C_s islands of size s >= 2, M = sum C_s and
# S = sum s C_s / M, the scaled density of a block of w integer sizes is
#     f_b = S C_b / (w M)   on cells bounded by half-integer sizes / S.
# Area is 1; for w = 1 the first moment is 1 and the second moment is
# <s^2>/S^2 + 1/(12 S^2), exactly.  Errors come from leaving out whole runs.
# ratio = (total hop rate of one monomer) / (landing rate per site).
import math
import random
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.stats import gamma

WIDTH = 3                       # integer sizes per histogram block
LENGTH = 2 + WIDTH * 60         # length of the size-count arrays
OFFSETS = sorted(((i, j) for i in range(-12, 13) for j in range(-12, 13)),
                 key=lambda v: (v[0] ** 2 + v[1] ** 2, v))


@lru_cache(None)
def neighbour_table(side):
    table = []
    for site in range(side * side):
        x, y = divmod(site, side)
        table += [((x + 1) % side) * side + y, ((x - 1) % side) * side + y,
                  x * side + (y + 1) % side, x * side + (y - 1) % side]
    return table


def grow(side, atoms, ratio, rand, extended=False):
    """One run. Returns island sizes, monomers left, hops, landings on islands.
    extended=True gives each island a compact footprint of about s sites."""
    area = side * side
    table = neighbour_table(side)
    owner = [0] * area          # 0 empty, -1 monomer, k > 0 island number k
    walkers, size, home = [], [0], [0]
    landed = hops = on_top = 0
    while landed < atoms:
        x = rand() * (area + ratio * len(walkers))
        if x < area:
            target = int(x)
            landed += 1
            if owner[target] == 0:
                owner[target] = -1
                walkers.append(target)
                continue
            if owner[target] > 0:
                on_top += 1
        else:
            jump = int((x - area) * 4 / ratio)
            index = jump >> 2
            start = walkers[index]
            target = table[4 * start + (jump & 3)]
            hops += 1
            owner[start] = 0
            if owner[target] == 0:
                owner[target] = -1
                walkers[index] = target
                continue
            walkers[index] = walkers[-1]
            walkers.pop()
        k = owner[target]
        if k < 0:               # two monomers meet: a new island
            walkers.remove(target)
            size.append(1)
            home.append(target)
            k = len(size) - 1
            owner[target] = k
        size[k] += 1
        while extended:         # claim the next site of the footprint
            dx, dy = OFFSETS[size[k] - 1]
            hx, hy = divmod(home[k], side)
            site = ((hx + dx) % side) * side + (hy + dy) % side
            held = owner[site]
            if held <= 0:
                owner[site] = k
            if held >= 0:
                break
            walkers.remove(site)    # a monomer stood there: absorb it
            size[k] += 1
    return size[1:], len(walkers), hops, on_top


def ensemble(runs, side, atoms, ratio, seed, extended=False):
    """Size counts per run (rows), and totals of monomers, hops, on-top hits."""
    rand = random.Random(seed).random
    rows, totals = [], np.zeros(3)
    for _ in range(runs):
        sizes, *rest = grow(side, atoms, ratio, rand, extended)
        assert sum(sizes) + rest[0] == atoms
        rows.append(np.bincount(sizes, minlength=LENGTH))
        totals += rest
    return np.array(rows), totals


def summary(counts, width=WIDTH):
    """Mean size S, scaled second moment <s^2>/S^2, then block densities."""
    s = np.arange(2, len(counts))
    c = counts[2:]
    number = c.sum()
    mean = (s * c).sum() / number
    second = (s * s * c).sum() / number / mean ** 2
    blocks = c.reshape(-1, width).sum(axis=1)
    return np.r_[mean, second, blocks * mean / (width * number)]


def jackknife(rows):
    total = rows.sum(axis=0)
    left_out = np.array([summary(total - row) for row in rows])
    return summary(total), np.sqrt((len(rows) - 1) * left_out.var(axis=0))


def density_with_error(rows, side):
    n = rows[:, 2:].sum(axis=1)
    return n.mean() / side ** 2, n.std(ddof=1) / math.sqrt(len(n)) / side ** 2


def step_moment(density, edges, power):
    """Integral of u^power over a piecewise constant density."""
    p = power + 1
    return (density * np.diff(edges ** p)).sum() / p


def exact_moments(side, atoms, ratio):
    """Master equation: expected number, sum s and sum s^2 of islands."""
    area = side * side

    def hops_from(state):
        for site, content in enumerate(state):
            if content == 1:
                x, y = divmod(site, side)
                for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
                    new = list(state)
                    new[site] = 0
                    new[(x + dx) % side * side + (y + dy) % side] += 1
                    yield tuple(new)

    dist = {(0,) * area: 1.0}
    for _ in range(atoms):
        states = list(dist)     # evolve by hops until the next landing
        place = {state: i for i, state in enumerate(states)}
        links = []
        for state in states:    # the list grows while it is scanned
            for new in hops_from(state):
                if new not in place:
                    place[new] = len(states)
                    states.append(new)
                links.append((place[state], place[new]))
        matrix = area * np.eye(len(states))
        for i, j in links:
            matrix[i, i] += ratio / 4
            matrix[j, i] -= ratio / 4
        source = np.array([dist.get(state, 0.0) for state in states])
        before = np.linalg.solve(matrix, area * source)
        dist = {}
        for state, weight in zip(states, before):
            for site in range(area):
                new = state[:site] + (state[site] + 1,) + state[site + 1:]
                dist[new] = dist.get(new, 0.0) + weight / area
    assert abs(sum(dist.values()) - 1) < 1e-10
    return np.array([sum(w * sum(c ** p for c in state if c > 1)
                         for state, w in dist.items()) for p in (0, 1, 2)])


# ---- simulator against the master equation on a 3 x 3 torus
small_runs, small_atoms, small_ratio = 30000, 5, 20.0
exact = exact_moments(3, small_atoms, small_ratio)
rand = random.Random(11).random
sample = np.array([[sum(s ** p for s in sizes) for p in (0, 1, 2)]
                   for sizes in (grow(3, small_atoms, small_ratio, rand)[0]
                                 for _ in range(small_runs))])
small_mean = sample.mean(axis=0)
small_error = sample.std(axis=0, ddof=1) / math.sqrt(small_runs)
assert np.all(np.abs(small_mean - exact) < 4 * small_error)
print(f"3x3 torus, {small_atoms} atoms, h/F = {small_ratio:.0f}, "
      f"{small_runs} runs: exact | simulated +- error")
for name, e, m, d in zip(("islands", "sum s", "sum s^2"),
                         exact, small_mean, small_error):
    print(f"  {name}: {e:.4f} | {m:.4f} +- {d:.4f}")

# ---- discrete bins on a known smooth density g(u) (gamma, shape 3, mean 1)
model_mean, bin_u = 11.7, 0.2
s_all = np.arange(0, 180)
g = gamma(3, scale=1 / 3)
prob = g.cdf((s_all + 0.5) / model_mean) - g.cdf((s_all - 0.5) / model_mean)
naive_dev, fixed_dev, integers = [], [], []
for j in range(2, 12):
    inside = (s_all / model_mean >= j * bin_u) & (s_all / model_mean < (j + 1) * bin_u)
    k_int = inside.sum()
    integers.append(int(k_int))
    mass = prob[inside].sum()
    naive_dev.append(mass / bin_u / g.pdf((j + 0.5) * bin_u) - 1)
    centre = s_all[inside].mean() / model_mean
    fixed_dev.append(mass * model_mean / k_int / g.pdf(centre) - 1)
naive_max, fixed_max = np.abs(naive_dev).max(), np.abs(fixed_dev).max()
assert naive_max > 0.20 and fixed_max < 0.04
centres = s_all // WIDTH * WIDTH + (WIDTH - 1) / 2
grouping = (prob * (centres ** 2 - s_all ** 2)).sum()
assert abs(grouping / ((WIDTH ** 2 - 1) / 12) - 1) < 0.05
print(f"known density, S = {model_mean}, bin width {bin_u}: integers per bin {integers}")
print(f"  largest error: divide by width {100*naive_max:.1f} %, "
      f"divide by integer count {100*fixed_max:.1f} %")
print(f"  grouping by {WIDTH} adds to <s^2>: {grouping:.4f}, "
      f"(w^2-1)/12 = {(WIDTH**2-1)/12:.4f}")

# ---- calibration of the error bars: atoms thrown on 100 sites, no hops
experiments, runs_each, sites, thrown, span = 400, 20, 100, 200, 20
rng = np.random.default_rng(5)
n_rows = experiments * runs_each
hits = rng.integers(0, sites, (n_rows, thrown)) + sites * np.arange(n_rows)[:, None]
fill = np.bincount(hits.ravel(), minlength=n_rows * sites).reshape(n_rows, sites)
assert fill.max() < span
rows = np.bincount((fill + span * np.arange(n_rows)[:, None]).ravel(),
                   minlength=n_rows * span).reshape(experiments, runs_each, span)
values, errors, count_errors = [], [], []
for group in rows:
    value, error = jackknife(group)
    values.append(value[2])
    errors.append(error[2])
    count_errors.append(value[2] / math.sqrt(group[:, 2:2 + WIDTH].sum()))
true_scatter = np.std(values, ddof=1)
jack_rms = math.sqrt(np.mean(np.square(errors)))
count_rms = math.sqrt(np.mean(np.square(count_errors)))
assert abs(jack_rms / true_scatter - 1) < 0.15 and count_rms > 1.5 * true_scatter
print(f"error calibration, {experiments} experiments of {runs_each} runs: "
      f"observed scatter {true_scatter:.5f}")
print(f"  leave-one-run-out {jack_rms:.5f}, counting error {count_rms:.5f}")

# ---- worked example: rough values in the regime of Fe on Fe(100)
barrier, attempt, spacing = 0.45, 1e12, 0.287       # eV, 1/s per direction, nm
temperature, flux, coverage = 280.0, 0.05, 0.10     # K, ML/s, ML
bond = 0.6                                          # eV, rough dimer bond
kt = constants.k * temperature / constants.e
hop_rate = 4 * attempt * math.exp(-barrier / kt)
ratio = hop_rate / flux
side, runs = 100, 30
atoms = round(coverage * side ** 2)
print(f"inputs: barrier {barrier} eV, attempt rate {attempt:.0e} 1/s, "
      f"spacing {spacing} nm")
print(f"  T = {temperature:.0f} K, flux {flux} ML/s, coverage {coverage:.2f} ML, "
      f"dimer bond {bond} eV")
print(f"  kT = {kt:.5f} eV, total hop rate h = {hop_rate:.3e} 1/s, h/F = {ratio:.3e}")

counts, (monomers, hops, _) = ensemble(runs, side, atoms, ratio, 1)
total = counts.sum(axis=0)
result, error = jackknife(counts)
mean_size, second = result[:2]
density, density_error = density_with_error(counts, side)
islands = total.sum()
assert abs(mean_size - (runs * atoms - monomers) / islands) < 1e-10
number = counts.sum(axis=1)
fano = number.var(ddof=1) / number.mean()
assert fano < 0.7
print(f"{runs} runs, {side}x{side} sites, {atoms} atoms each: {islands} islands, "
      f"{monomers:.0f} monomers left")
print(f"  hops per atom {hops/(runs*atoms):.0f}")
print(f"  island density {density:.5f} +- {density_error:.5f} per site "
      f"= {density/(spacing*1e-7)**2:.2e} cm^-2")
print(f"  mean size S = {mean_size:.3f} +- {error[0]:.3f} atoms")
print(f"  <s^2>/S^2 = {second:.4f} +- {error[1]:.4f}")
print(f"  variance/mean of island number per run {fano:.2f}")

# ---- exact moments of the histogram
for width in (1, WIDTH):
    f = summary(total, width)[2:]
    edges = (1.5 + width * np.arange(len(f) + 1)) / mean_size
    m0, m1, m2 = (step_moment(f, edges, p) for p in (0, 1, 2))
    assert abs(m0 - 1) < 1e-10
    excess = (2 * width ** 2 - 1) / (12 * mean_size ** 2)
    if width == 1:
        assert abs(m1 - 1) < 1e-10 and abs(m2 - second - excess) < 1e-10
    print(f"histogram w = {width}: area {m0:.6f}, first {m1:.6f}, second {m2:.6f}, "
          f"less {excess:.6f} = {m2-excess:.6f}")

print("sizes | u = s/S | f | run error | counting error")
blocks = total[2:].reshape(-1, WIDTH).sum(axis=1)
shown = 0
for b, c in enumerate(blocks[:16]):
    if c < 10:
        continue
    first = 2 + b * WIDTH
    shown += c
    print(f"  {first}-{first+WIDTH-1} | {(first+(WIDTH-1)/2)/mean_size:.3f} | "
          f"{result[2+b]:.3f} | {error[2+b]:.3f} | {result[2+b]/math.sqrt(c):.3f}")
print(f"  islands in blocks not listed: {islands-shown}")

# ---- lattice size and scaling
half, _ = ensemble(runs, side // 2, atoms // 4, ratio, 2)
half_result, half_error = jackknife(half)
assert abs(half_result[0] / mean_size - 1) < 0.06
print(f"{side//2}x{side//2} lattice: S = {half_result[0]:.3f} +- {half_error[0]:.3f} atoms")
slow, _ = ensemble(12, side, atoms, ratio / 8, 3)
slow_result, slow_error = jackknife(slow)
assert abs(slow_result[1] / second - 1) < 0.15
print(f"h/F eight times lower (12 runs): S = {slow_result[0]:.3f} +- {slow_error[0]:.3f}, "
      f"<s^2>/S^2 = {slow_result[1]:.4f} +- {slow_error[1]:.4f}")

# ---- effects that the point-island model neglects
wide_runs = 12
wide, (_, _, on_top) = ensemble(wide_runs, side, atoms, ratio, 4, extended=True)
wide_result, wide_error = jackknife(wide)
wide_density, wide_density_error = density_with_error(wide, side)
print(f"compact footprints ({wide_runs} runs): density {wide_density:.5f} +- "
      f"{wide_density_error:.5f} per site, ratio to point {wide_density/density:.3f}")
print(f"  S = {wide_result[0]:.2f} +- {wide_error[0]:.2f}, <s^2>/S^2 = "
      f"{wide_result[1]:.4f} +- {wide_error[1]:.4f}")
print(f"  atoms landing on islands {100*on_top/(wide_runs*atoms):.1f} %")
growth_rate = flux / density
breakup = 6 * attempt * math.exp(-(barrier + bond) / kt)
assert breakup < 0.01 * growth_rate
print(f"growth rate per island F/N = {growth_rate:.2f} 1/s, "
      f"dimer break-up {breakup:.1e} 1/s")
print(f"dimer hop rate per direction exceeds F/N if its barrier is below "
      f"{kt*math.log(attempt/growth_rate):.3f} eV")
print(f"barrier error of 0.05 eV changes h/F by a factor {math.exp(0.05/kt):.1f}")
print("all good")
```

Running it gives:

```
3x3 torus, 5 atoms, h/F = 20, 30000 runs: exact | simulated +- error
  islands: 1.3200 | 1.3215 +- 0.0029
  sum s: 3.3047 | 3.3120 +- 0.0059
  sum s^2: 8.9262 | 8.9601 +- 0.0243
known density, S = 11.7, bin width 0.2: integers per bin [3, 2, 2, 3, 2, 2, 3, 2, 2, 3]
  largest error: divide by width 27.6 %, divide by integer count 1.8 %
  grouping by 3 adds to <s^2>: 0.6705, (w^2-1)/12 = 0.6667
error calibration, 400 experiments of 20 runs: observed scatter 0.00562
  leave-one-run-out 0.00625, counting error 0.02681
inputs: barrier 0.45 eV, attempt rate 1e+12 1/s, spacing 0.287 nm
  T = 280 K, flux 0.05 ML/s, coverage 0.10 ML, dimer bond 0.6 eV
  kT = 0.02413 eV, total hop rate h = 3.180e+04 1/s, h/F = 6.360e+05
30 runs, 100x100 sites, 1000 atoms each: 2633 islands, 123 monomers left
  hops per atom 343
  island density 0.00878 +- 0.00007 per site = 1.07e+13 cm^-2
  mean size S = 11.347 +- 0.092 atoms
  <s^2>/S^2 = 1.2336 +- 0.0053
  variance/mean of island number per run 0.17
histogram w = 1: area 1.000000, first 1.000000, second 1.234259, less 0.000647 = 1.233612
histogram w = 3: area 1.000000, first 0.999197, second 1.239183, less 0.011003 = 1.228181
sizes | u = s/S | f | run error | counting error
  2-4 | 0.264 | 0.458 | 0.020 | 0.026
  5-7 | 0.529 | 0.585 | 0.021 | 0.029
  8-10 | 0.793 | 0.695 | 0.033 | 0.032
  11-13 | 1.058 | 0.731 | 0.028 | 0.032
  14-16 | 1.322 | 0.641 | 0.028 | 0.030
  17-19 | 1.586 | 0.376 | 0.027 | 0.023
  20-22 | 1.851 | 0.197 | 0.019 | 0.017
  23-25 | 2.115 | 0.082 | 0.011 | 0.011
  islands in blocks not listed: 12
50x50 lattice: S = 11.351 +- 0.147 atoms
h/F eight times lower (12 runs): S = 6.534 +- 0.069, <s^2>/S^2 = 1.2291 +- 0.0049
compact footprints (12 runs): density 0.00562 +- 0.00009 per site, ratio to point 0.641
  S = 17.73 +- 0.30, <s^2>/S^2 = 1.2892 +- 0.0165
  atoms landing on islands 4.7 %
growth rate per island F/N = 5.70 1/s, dimer break-up 7.6e-07 1/s
dimer hop rate per direction exceeds F/N if its barrier is below 0.625 eV
barrier error of 0.05 eV changes h/F by a factor 7.9
all good
```
